# The A1, E and T2 valley states of a silicon donor: verification in Python

```python
# Result under test: the six valley functions F_j*phi_j of a donor on an atom
# site of a diamond lattice span A1 + E + T2 of Td. With phi_j(0) > 0 and the
# valley order +x,-x,+y,-y,+z,-z, the columns of "combos" below are the states.
# For any Td-invariant perturbation with matrix elements d0 (same valley),
# d1 (opposite valleys), d2 (perpendicular valleys) the levels are
# A1: d0+d1+4*d2,  E: d0+d1-2*d2,  T2: d0-d1.
# F_j: Gaussian envelope; phi_j: Bloch function of a model local pseudopotential,
# normalized to a mean square of one. Hartree atomic units throughout.
import itertools
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar

HARTREE_MEV = 1000 * physical_constants["Hartree energy in eV"][0]
lattice = 10.0
unit_k = 2 * np.pi / lattice
form_factors = {3: -0.10, 8: 0.02, 11: 0.04}
width_t, width_l = 40.0, 25.0

# Reciprocal lattice vectors of the fcc lattice, in units of 2 pi / lattice
G = np.array([g for g in itertools.product(range(-4, 5), repeat=3)
              if len({x % 2 for x in g}) == 1 and sum(x * x for x in g) <= 24])
difference = G[:, None, :] - G[None, :, :]
square = (difference ** 2).sum(axis=2)
# One atom at the origin, the other at (1,1,1)*lattice/4
structure = (1 + np.exp(-0.5j * np.pi * difference.sum(axis=2))) / 2
crystal = sum(v * (square == s) for s, v in form_factors.items()) * structure


def hamiltonian(k):
    kinetic = 0.5 * unit_k ** 2 * ((G + np.asarray(k)) ** 2).sum(axis=1)
    return crystal + np.diag(kinetic)


def conduction(k):
    return np.linalg.eigvalsh(hamiltonian(k))[4]


# Locate the minimum of the fifth band on the line from Gamma to X
search = minimize_scalar(lambda x: conduction([0, 0, x]), bounds=(0.6, 1.0),
                         method="bounded", options={"xatol": 1e-8})
k0 = search.x
scan = [conduction([0, 0, x]) for x in np.linspace(0, 1, 21)]
assert 0.61 < k0 < 0.99 and search.fun <= min(scan) + 1e-10
assert conduction([0.05, 0, k0]) > search.fun
assert conduction([0.05, 0.05, k0]) > search.fun

# Six separate diagonalizations; phase fixed by a positive value at the donor
directions = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                       [0, -1, 0], [0, 0, 1], [0, 0, -1]])
waves, coefficients, site_values = [], [], []
for direction in directions:
    energies, vectors = eigh(hamiltonian(k0 * direction))
    assert energies[4] - energies[3] > 1e-3
    assert energies[5] - energies[4] > 1e-3
    c = vectors[:, 4]
    amplitude = c.sum()
    c = c * np.conj(amplitude) / abs(amplitude)
    waves.append(unit_k * (G + k0 * direction))
    coefficients.append(c)
    site_values.append(c.sum().real)
site_values = np.array(site_values)
assert np.ptp(site_values) < 1e-8 and site_values[0] ** 2 > 0.01
exponents = np.where(directions != 0, 1 / width_l ** 2, 1 / width_t ** 2)
envelope_norm2 = (2 / np.pi) ** 1.5 / (width_t ** 2 * width_l)


def valley_functions(points):
    columns = []
    for K, c, e in zip(waves, coefficients, exponents):
        envelope = np.sqrt(envelope_norm2) * np.exp(-(points ** 2) @ e)
        columns.append(envelope * (np.exp(1j * points @ K.T) @ c))
    return np.array(columns).T


rng = np.random.default_rng(4)
sample = rng.uniform(-5, 5, size=(80, 3))
base = valley_functions(sample)
for j in (0, 2, 4):  # time reversal joins opposite valleys
    assert np.allclose(base[:, j + 1], base[:, j].conj(), atol=1e-10)

# The 24 operations of Td: signed permutations with an even number of minuses
group = []
for order in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            group.append(np.diag(signs) @ np.eye(3, dtype=int)[list(order)])
assert len(group) == 24

# Representation matrices from sampled, transformed wavefunctions
representation = []
for g in group:
    moved = valley_functions(sample @ g)
    D = np.linalg.lstsq(base, moved, rcond=None)[0]
    assert np.abs(base @ D - moved).max() < 1e-9
    expected = (directions @ (g @ directions.T) == 1).astype(float)
    assert np.abs(D - expected).max() < 1e-7
    representation.append(D)

# Character table; key = (trace, determinant) of the 3x3 operation
irreps = ["A1", "A2", "E", "T1", "T2"]
dimensions = [1, 1, 2, 3, 3]
table = {(3, 1): [1, 1, 2, 3, 3], (0, 1): [1, 1, -1, 0, 0],
         (-1, 1): [1, 1, 2, -1, -1], (-1, -1): [1, -1, 0, 1, -1],
         (1, -1): [1, -1, 0, -1, 1]}
class_names = {(3, 1): "E", (0, 1): "8C3", (-1, 1): "3C2",
               (-1, -1): "6S4", (1, -1): "6sigma_d"}
keys = [(int(np.trace(g)), int(round(np.linalg.det(g)))) for g in group]
traces = np.array([np.trace(D).real for D in representation])
multiplicity = [sum(table[k][n] * t for k, t in zip(keys, traces)) / 24
                for n in range(5)]
assert np.allclose(multiplicity, [1, 0, 1, 0, 1], atol=1e-7)

combos = np.array([
    np.array([1, 1, 1, 1, 1, 1]) / np.sqrt(6),
    np.array([-1, -1, -1, -1, 2, 2]) / np.sqrt(12),
    np.array([1, 1, -1, -1, 0, 0]) / 2,
    np.array([1, -1, 0, 0, 0, 0]) / np.sqrt(2),
    np.array([0, 0, 1, -1, 0, 0]) / np.sqrt(2),
    np.array([0, 0, 0, 0, 1, -1]) / np.sqrt(2)]).T
members = {"A1": [0], "A2": [], "E": [1, 2], "T1": [], "T2": [3, 4, 5]}
for n, name in enumerate(irreps):
    projector = dimensions[n] / 24 * sum(
        table[k][n] * D for k, D in zip(keys, representation))
    selected = combos[:, members[name]]
    assert np.allclose(projector, selected @ selected.T, atol=1e-7)
T2 = combos[:, 3:]
for g, D in zip(group, representation):  # T2 transforms as x, y, z
    assert np.allclose(T2.T @ D @ T2, g, atol=1e-7)


def gaussian_matrix(alpha, terms):
    """Valley matrix of sum strength*exp(-alpha*|r-center|^2)."""
    H = np.zeros((6, 6), dtype=complex)
    for i, j in itertools.product(range(6), repeat=2):
        q = waves[j][None, :, :] - waves[i][:, None, :]
        p = alpha + exponents[i] + exponents[j]
        prefactor = envelope_norm2 * np.prod(np.sqrt(np.pi / p))
        for center, strength in terms:
            power = ((2 * alpha * center + 1j * q) ** 2 / (4 * p)).sum(axis=2)
            integral = np.exp(power - alpha * center @ center)
            H[i, j] += strength * prefactor * (
                coefficients[i].conj() @ integral @ coefficients[j])
    return H


origin = np.zeros(3)
overlap = gaussian_matrix(0.0, [(origin, 1.0)])
overlap_error = np.abs(overlap - np.eye(6)).max()
assert overlap_error < 1e-8

# Short-range perturbation: donor well and four equal neighbour wells
alpha, depth_center, depth_neighbour = 0.5, -1.0, -0.1
neighbours = lattice / 4 * np.array([[1, 1, 1], [1, -1, -1],
                                     [-1, 1, -1], [-1, -1, 1]])
terms = [(origin, depth_center)] + [(R, depth_neighbour) for R in neighbours]
H = gaussian_matrix(alpha, terms)
d0, d1, d2 = H[0, 0].real, H[0, 1].real, H[0, 2].real
relation = directions @ directions.T
pattern = np.where(relation == 1, d0, np.where(relation == -1, d1, d2))
assert np.abs(H - pattern).max() < 1e-11
level = {"A1": d0 + d1 + 4 * d2, "E": d0 + d1 - 2 * d2, "T2": d0 - d1}
formula = np.array([level["A1"]] + 2 * [level["E"]] + 3 * [level["T2"]])
numerical = np.linalg.eigvalsh(H)
assert np.allclose(numerical, np.sort(formula), atol=1e-11, rtol=0)

# Independent real-space quadrature with the explicit combinations
axis = np.linspace(-8.5, 8.5, 35)
grid = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1).T
potential = sum(s * np.exp(-alpha * ((grid - R) ** 2).sum(axis=1))
                for R, s in terms)
states = valley_functions(grid) @ combos
quadrature = (np.abs(states) ** 2 * potential[:, None]).sum(axis=0)
quadrature *= (axis[1] - axis[0]) ** 3
assert np.allclose(quadrature, formula, atol=1e-5 * np.abs(formula).max(),
                   rtol=0)

# Density at the donor
site_density = np.abs(valley_functions(origin[None, :]) @ combos)[0] ** 2
single_density = envelope_norm2 * site_values[0] ** 2
assert np.isclose(site_density[0], 6 * single_density, rtol=1e-8)
assert site_density[1:].max() < 1e-12 * site_density[0]

# Contact limit: a very narrow well of fixed volume integral
volume_integral, narrow = -10.0, 1.0e4
contact = gaussian_matrix(
    narrow, [(origin, volume_integral * (narrow / np.pi) ** 1.5)])
contact_levels = np.diag(combos.T @ contact @ combos).real
contact_formula = 6 * volume_integral * single_density
assert np.isclose(contact_levels[0], contact_formula, rtol=1e-2)
assert np.abs(contact_levels[1:]).max() < 1e-2 * abs(contact_formula)

# Control: one different neighbour leaves C3v and must split the triplet
changed_depth = -0.2
broken_terms = terms[:1] + [(neighbours[0], changed_depth)] + terms[2:]
broken = np.linalg.eigvalsh(gaussian_matrix(alpha, broken_terms))
groups = np.split(broken, np.where(np.diff(broken) > 1e-10)[0] + 1)
assert sorted(len(x) for x in groups) == [1, 1, 2, 2]

print(f"lattice constant: {lattice:.1f} bohr")
for s, v in form_factors.items():
    print(f"form factor at |G|^2={s} (2pi/a)^2: {v:.2f} hartree")
print(f"plane waves per valley: {len(G)}")
print(f"valley position k0: {k0:.4f} (2pi/a)")
print(f"envelope widths, transverse and longitudinal: {width_t:.0f}, "
      f"{width_l:.0f} bohr")
print(f"Bloch density at donor phi(0)^2: {site_values[0]**2:.4f} (mean = 1)")
print(f"envelope density F(0)^2: {envelope_norm2:.4e} bohr^-3")
print(f"largest overlap-matrix error: {overlap_error:.1e}")
for key, name in class_names.items():
    value = np.mean([t for k, t in zip(keys, traces) if k == key])
    print(f"character {name}: {value + 0.0:.3f}")
for name, value in zip(irreps, multiplicity):
    print(f"multiplicity {name}: {abs(value):.3f}")
print(f"Gaussian exponent: {alpha:.1f} bohr^-2")
print(f"well strength, donor and neighbours: {depth_center:.1f}, "
      f"{depth_neighbour:.1f} hartree")
for name, value in zip(["same d0", "opposite d1", "perpendicular d2"],
                       [d0, d1, d2]):
    print(f"matrix element {name}: {value*1e6:.3f} microhartree")
for name, value in level.items():
    print(f"level {name} from formula: {value*1e6:.3f} microhartree")
print("six eigenvalues (microhartree):",
      " ".join(f"{x*1e6:.3f}" for x in numerical))
print("quadrature A1,E,E,T2,T2,T2 (microhartree):",
      " ".join(f"{x*1e6:.3f}" for x in quadrature))
for name in ("E", "T2"):
    gap = level[name] - level["A1"]
    print(f"splitting {name} - A1: {gap*1e6:.3f} microhartree "
          f"= {gap*HARTREE_MEV:.3f} meV")
print(f"A1 density at donor: {site_density[0]:.4e} bohr^-3")
print(f"largest E or T2 density at donor: {site_density[1:].max():.1e} bohr^-3")
print(f"contact strength W: {volume_integral:.1f} hartree bohr^3")
print(f"narrow-well exponent: {narrow:.0f} bohr^-2")
print(f"contact A1 shift, formula: {contact_formula*1e6:.3f} microhartree")
print(f"narrow-well A1 shift: {contact_levels[0]*1e6:.3f} microhartree")
print(f"narrow-well E shift: {contact_levels[1]*1e6:.4f} microhartree")
print(f"narrow-well T2 shift: {contact_levels[3]*1e6:.4f} microhartree")
print(f"C3v control, changed neighbour strength: {changed_depth:.1f} hartree")
print("C3v control levels (microhartree):",
      " ".join(f"{x*1e6:.3f}" for x in broken))
print("success")
```

Printed output:

```
lattice constant: 10.0 bohr
form factor at |G|^2=3 (2pi/a)^2: -0.10 hartree
form factor at |G|^2=8 (2pi/a)^2: 0.02 hartree
form factor at |G|^2=11 (2pi/a)^2: 0.04 hartree
plane waves per valley: 137
valley position k0: 0.8651 (2pi/a)
envelope widths, transverse and longitudinal: 40, 25 bohr
Bloch density at donor phi(0)^2: 0.7686 (mean = 1)
envelope density F(0)^2: 1.2699e-05 bohr^-3
largest overlap-matrix error: 1.2e-14
character E: 6.000
character 8C3: -0.000
character 3C2: 2.000
character 6S4: -0.000
character 6sigma_d: 2.000
multiplicity A1: 1.000
multiplicity A2: 0.000
multiplicity E: 1.000
multiplicity T1: 0.000
multiplicity T2: 1.000
Gaussian exponent: 0.5 bohr^-2
well strength, donor and neighbours: -1.0, -0.1 hartree
matrix element same d0: -237.475 microhartree
matrix element opposite d1: -22.424 microhartree
matrix element perpendicular d2: -68.629 microhartree
level A1 from formula: -534.415 microhartree
level E from formula: -122.641 microhartree
level T2 from formula: -215.051 microhartree
six eigenvalues (microhartree): -534.415 -215.051 -215.051 -215.051 -122.641 -122.641
quadrature A1,E,E,T2,T2,T2 (microhartree): -534.415 -122.641 -122.641 -215.051 -215.051 -215.051
splitting E - A1: 411.774 microhartree = 11.205 meV
splitting T2 - A1: 319.364 microhartree = 8.690 meV
A1 density at donor: 5.8559e-05 bohr^-3
largest E or T2 density at donor: 7.8e-34 bohr^-3
contact strength W: -10.0 hartree bohr^3
narrow-well exponent: 10000 bohr^-2
contact A1 shift, formula: -585.593 microhartree
narrow-well A1 shift: -585.583 microhartree
narrow-well E shift: -0.0000 microhartree
narrow-well T2 shift: -0.0048 microhartree
C3v control, changed neighbour strength: -0.2 hartree
C3v control levels (microhartree): -548.950 -259.576 -222.293 -222.293 -135.480 -135.480
success
```
